# Why a slowly expanding mirror cavity keeps its radiation Planckian: test program

```python
# RESULT UNDER TEST: uniform slow dilation (factor a) of a lossless, empty cavity
# turns Planck radiation of temperature T into Planck radiation of temperature T/a.
# Mode occupations n stay fixed while every frequency w scales as 1/a.
# For linear growth a(t), each ray conserves a*w - (da/dt) k.r exactly (c = 1).
# Symbols: beta = wall speed / c; T is an energy (eV); lengths in angstrom.
# In the ray and one-dimensional wave tests c = 1 and the initial size is 1.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

hbar_c = const.hbar * const.c / const.e * 1e10      # eV angstrom
k_B = const.k / const.e                             # eV / K


def planck(x):
    return 1.0 / np.expm1(x)


def effective_temperature(energy, occupation):
    return energy / np.log1p(1.0 / occupation)


# ---- Comoving potential: field identities on an explicit, arbitrary potential
x, y, z, t = sp.symbols("x y z t", real=True)
light = sp.Integer(3)
scale = 1 + sp.Rational(3, 10) * t + t**2 / 10
pos = sp.Matrix([x, y, z])
A = sp.Matrix([sp.sin(y + 2 * z - t), x * sp.cos(z + t), sp.sin(x * y) + t * z])
vel = pos * sp.diff(scale, t) / scale


def curl(F):
    return sp.Matrix([sp.diff(F[2], y) - sp.diff(F[1], z),
                      sp.diff(F[0], z) - sp.diff(F[2], x),
                      sp.diff(F[1], x) - sp.diff(F[0], y)])


phi = vel.dot(A) / light
B = curl(A)
E = -sp.Matrix([sp.diff(phi, q) for q in (x, y, z)]) - sp.diff(A, t) / light
to_comoving = {x: scale * x, y: scale * y, z: scale * z}
A_com = scale * A.subs(to_comoving, simultaneous=True)
lhs_E = (scale * (E + vel.cross(B) / light)).subs(to_comoving, simultaneous=True)
lhs_B = (scale**2 * B).subs(to_comoving, simultaneous=True)
point = {x: 0.31, y: -0.47, z: 0.83, t: 0.59}
residual_E = (lhs_E + sp.diff(A_com, t) / light).subs(point)
residual_B = (lhs_B - curl(A_com)).subs(point)
field_error = max(abs(float(v)) for v in list(residual_E) + list(residual_B))
assert field_error < 1e-11


# ---- Frequencies of an L-shaped cross-section; mesh spacing is NOT scaled
def l_shape_frequencies(points_x, points_y, spacing):
    def second_difference(n):
        return diags([-np.ones(n - 1), 2 * np.ones(n), -np.ones(n - 1)],
                     [-1, 0, 1]) / spacing**2
    nx, ny = 2 * points_x - 1, 2 * points_y - 1
    lap = (kron(second_difference(nx), identity(ny))
           + kron(identity(nx), second_difference(ny))).tocsr()
    i, j = np.meshgrid(np.arange(1, nx + 1), np.arange(1, ny + 1), indexing="ij")
    keep = np.flatnonzero(~((i >= points_x) & (j >= points_y)).ravel())
    values = eigsh(lap[keep][:, keep].tocsc(), k=4, sigma=0,
                   return_eigenvectors=False)
    return np.sqrt(np.sort(values))


freq_start = l_shape_frequencies(24, 24, 1 / 24)
ratio_uniform = l_shape_frequencies(36, 36, 1 / 24) / freq_start
ratio_one_axis = l_shape_frequencies(36, 24, 1 / 24) / freq_start
assert np.max(np.abs(ratio_uniform * 1.5 - 1)) < 0.01   # mesh error only
assert np.ptp(ratio_one_axis) > 0.03

# ---- Rays in an ellipsoid growing linearly from a = 1 to a = 2
rng = np.random.default_rng(7)
n_rays, growth_rate = 1000, 0.02                    # longest semi-axis is 1
semi = np.array([1.0, 0.7, 0.5])
ball = rng.normal(size=(n_rays, 3))
ball /= np.linalg.norm(ball, axis=1)[:, None]
r = semi * ball * rng.random(n_rays)[:, None] ** (1 / 3)
k_vec = rng.normal(size=(n_rays, 3))
k_vec /= np.linalg.norm(k_vec, axis=1)[:, None]
omega = np.ones(n_rays)
clock = np.zeros(n_rays)
hits = np.zeros(n_rays)
t_stop = 1.0 / growth_rate
invariant_start = omega - growth_rate * np.sum(k_vec * r, axis=1)
active = np.arange(n_rays)
while active.size:
    size = 1 + growth_rate * clock[active]
    u = k_vec[active] / omega[active][:, None]
    qa = np.sum((u / semi) ** 2, axis=1) - growth_rate**2
    qb = 2 * (np.sum(r[active] * u / semi**2, axis=1) - size * growth_rate)
    qc = np.sum((r[active] / semi) ** 2, axis=1) - size**2
    flight = (-qb + np.sqrt(np.maximum(qb**2 - 4 * qa * qc, 0))) / (2 * qa)
    ends = clock[active] + flight >= t_stop
    flight = np.where(ends, t_stop - clock[active], flight)
    r[active] += u * flight[:, None]
    clock[active] += flight
    active = active[~ends]
    if active.size == 0:
        break
    normal = r[active] / semi**2
    normal /= np.linalg.norm(normal, axis=1)[:, None]
    size = 1 + growth_rate * clock[active]
    wall = growth_rate * np.sum(r[active] * normal, axis=1) / size
    gamma = 1 / np.sqrt(1 - wall**2)
    kn = np.sum(k_vec[active] * normal, axis=1)
    w_rest = gamma * (omega[active] - wall * kn)    # to the mirror frame
    kn_rest = -gamma * (kn - wall * omega[active])  # flipped there
    omega[active] = gamma * (w_rest + wall * kn_rest)
    kn_new = gamma * (kn_rest + wall * w_rest)
    k_vec[active] += (kn_new - kn)[:, None] * normal
    hits[active] += 1
invariant_end = 2 * omega - growth_rate * np.sum(k_vec * r, axis=1)
invariant_error = np.max(np.abs(invariant_end / invariant_start - 1))
ray_product = 2 * omega                             # a*w, initially 1
ray_bound = (1 + growth_rate) / (1 - growth_rate)
assert invariant_error < 1e-9
assert ray_product.max() < ray_bound and ray_product.min() > 1 / ray_bound
theta = (np.arange(400) + 0.5) * np.pi / 400
azimuth = (np.arange(400) + 0.5) * 2 * np.pi / 400
TH, AZ = np.meshgrid(theta, azimuth, indexing="ij")
area = np.sum(np.sin(TH) * np.sqrt(
    (semi[1] * semi[2] * np.sin(TH) * np.cos(AZ)) ** 2
    + (semi[0] * semi[2] * np.sin(TH) * np.sin(AZ)) ** 2
    + (semi[0] * semi[1] * np.cos(TH)) ** 2)) * (np.pi / 400) * (2 * np.pi / 400)
volume = 4 * np.pi / 3 * np.prod(semi)
hits_formula = area / (4 * volume) * np.log(2) / growth_rate
assert abs(hits.mean() / hits_formula - 1) < 0.04   # sampling error


# ---- Exact waves in a one-dimensional cavity whose mirror moves from 1 to 2
def wave_phase(length, s_values):
    """Trace characteristics back through mirror reflections to the start."""
    s, phase = s_values.copy(), np.zeros_like(s_values)
    moving = s > 1
    while moving.any():
        target = s[moving]
        low, high = np.zeros_like(target), target.copy()
        for _ in range(56):
            mid = 0.5 * (low + high)
            late = mid + length(mid) > target
            high = np.where(late, mid, high)
            low = np.where(late, low, mid)
        s[moving] = low - length(low)
        phase[moving] += 2
        moving = s > 1
    return phase + s


def mode_transfer(length, duration, modes):
    """Squared positive- and negative-frequency amplitudes, rows = initial mode."""
    n = 4096
    s = duration - 2 + 4 * np.arange(n) / n
    phase = wave_phase(length, s)
    c = np.fft.ifft(np.exp(-1j * np.pi * modes[:, None] * phase), axis=1)
    k = np.arange(1, n // 2)
    weight = k[None, :] / modes[:, None]
    return weight * np.abs(c[:, k]) ** 2, weight * np.abs(c[:, -k]) ** 2


def smooth_ramp(duration):
    def length(time):
        q = np.clip(time / duration, 0, 1)
        return 1 + q**3 * (10 - 15 * q + 6 * q**2)
    return length


modes = np.arange(1, 121)
spacing_over_T = 0.3                                # initial mode spacing / T
n_initial = planck(spacing_over_T * modes)
# Planck law at half the temperature, at the halved final frequencies
n_target = planck((spacing_over_T * modes[:30] / 2) / 0.5)
deviation, stay, peak_speed = {}, {}, {}
for name, duration in (("slow", 40.0), ("fast", 2.2)):
    ramp = smooth_ramp(duration)
    fine = np.linspace(0, duration, 20001)
    peak_speed[name] = np.max(np.gradient(ramp(fine), fine))
    plus, minus = mode_transfer(ramp, duration, modes)
    assert np.max(np.abs((plus - minus).sum(axis=1) - 1)) < 1e-5
    n_final = n_initial @ plus + (n_initial + 1) @ minus
    deviation[name] = np.max(np.abs(n_final[:30] / n_target - 1))
    stay[name] = plus[0, 0]
assert deviation["slow"] < 0.01 and abs(stay["slow"] - 1) < 1e-3
assert deviation["fast"] > 0.3

abrupt_beta, high_mode = 0.02, 100
plus, minus = mode_transfer(
    lambda time: 1 + abrupt_beta * np.clip(time, 0, 1 / abrupt_beta),
    1 / abrupt_beta, np.array([high_mode]))
prob = plus[0] / plus[0].sum()
numbers = np.arange(1, prob.size + 1)
mean_number = np.sum(prob * numbers)
abrupt_stay = plus[0, high_mode - 1]
abrupt_spread = np.sqrt(np.sum(prob * (numbers - mean_number) ** 2)) / high_mode
assert abrupt_stay < 0.2 and abrupt_spread < 2 * abrupt_beta
assert abs(mean_number / high_mode - 1) < 2 * abrupt_beta

# ---- Worked example: cube, explicit electromagnetic mode sum
T0, L0, a_final, beta = 0.1, 1.0e6, 2.0, 1.0e-3
T1, L1 = T0 / a_final, L0 * a_final
unit = np.pi * hbar_c / L0                          # eV per unit mode radius
M = int(30 * T0 / unit)
one = np.zeros(M * M + 1)
one[np.arange(1, M + 1) ** 2] = 1
two, three = np.zeros_like(one), np.zeros_like(one)
for i in range(1, M + 1):
    two[i * i:] += one[:one.size - i * i]
for i in range(1, M + 1):
    three[i * i:] += two[:two.size - i * i]
degeneracy = 2 * three + 3 * two                    # one polarization if one index is 0
filled = np.flatnonzero(degeneracy)
g = degeneracy[filled]
energy = unit * np.sqrt(filled)
occ = planck(energy / T0)
N_sum, U_sum = np.sum(g * occ), np.sum(g * occ * energy)
S_sum = np.sum(g * ((1 + occ) * np.log1p(occ) - occ * np.log(occ)))

grid = np.linspace(1e-9, 6.0, 12001)                # photon energy, eV


def density(T, power):
    """Integral over the Planck spectrum: power 2 = number, 3 = energy."""
    with np.errstate(over="ignore"):
        return simpson(grid**power * planck(np.minimum(grid / T, 600)),
                       x=grid) / (np.pi**2 * hbar_c**3)


N0, U0 = density(T0, 2) * L0**3, density(T0, 3) * L0**3
N1, U1 = density(T1, 2) * L1**3, density(T1, 3) * L1**3
assert abs(N_sum / N1 - 1) < 0.01                   # discrete modes shift it slightly
assert abs(U_sum / U0 - 1) < 0.002
assert abs(S_sum / (4 * U1 / (3 * T1)) - 1) < 0.005


def first_law(v, T):
    u = density(T[0], 3)
    step = 1e-4 * T[0]
    slope = (density(T[0] + step, 3) - density(T[0] - step, 3)) / (2 * step)
    return [-(u + u / 3) / (v * slope)]


T_first_law = solve_ivp(first_law, (1, a_final**3), [T0], rtol=1e-8,
                        atol=1e-11).y[0, -1]
assert abs(T_first_law / T1 - 1) < 1e-5
peak_x = brentq(lambda q: 3 * (1 - np.exp(-q)) - q, 1, 5)
peak0, peak1 = [grid[np.argmax(grid**3 * planck(np.minimum(grid / T, 600)))]
                for T in (T0, T1)]
assert abs(peak0 - peak_x * T0) < 1e-3 and abs(peak1 - peak_x * T1) < 1e-3

# ---- Same final volume reached by stretching one axis only, or suddenly
stretch = a_final**3
mu = (np.arange(4000) + 0.5) / 4000


def one_axis_occupation(e):
    return np.mean(planck(e / T0 * np.sqrt(1 + (stretch**2 - 1) * mu**2)))


probe = np.array([0.1, 0.4])                        # final photon energies, eV
axis_error = []
for e in probe:
    q_mid = e / unit
    top = int(1.1 * q_mid) + 1
    l = np.arange(top + 1)[:, None, None]
    m = np.arange(top + 1)[None, :, None]
    n = np.arange(int(stretch * top) + 1)[None, None, :]
    q_final = np.sqrt(l**2 + m**2 + (n / stretch) ** 2)
    zeros = (l == 0).astype(int) + (m == 0) + (n == 0)
    weight = np.where(zeros == 0, 2, np.where(zeros == 1, 1, 0))
    weight = weight * (np.abs(q_final / q_mid - 1) < 0.1)
    q_initial = np.sqrt(l**2 + m**2 + n**2)
    chosen = weight > 0
    explicit = np.average(planck(unit * q_initial[chosen] / T0),
                          weights=weight[chosen])
    window = e * (0.9 + 0.2 * (np.arange(200) + 0.5) / 200)
    smooth = np.average([one_axis_occupation(w) for w in window],
                        weights=window**2)
    axis_error.append(abs(explicit / smooth - 1))
assert max(axis_error) < 0.05                       # lattice noise of a finite window
T_axis = np.array([effective_temperature(e, one_axis_occupation(e)) for e in probe])
assert abs(T_axis[1] / T_axis[0] - 1) > 0.1

half = M // 2
mode_ratio = degeneracy[:(2 * half) ** 2 + 1].sum() / degeneracy[:half**2 + 1].sum()
assert abs(mode_ratio / a_final**3 - 1) < 0.01      # more modes below a fixed frequency
T_sudden = effective_temperature(probe, planck(probe / T0) / a_final**3)
assert abs(T_sudden[1] / T_sudden[0] - 1) > 0.1

# ---- Size of neglected effects for the example
duration_ps = (L1 - L0) * 1e-10 / (2 * beta * const.c) * 1e12
reflections = 3 / (4 * beta) * np.log(a_final)
metal_absorption = 0.01                             # rough, good infrared mirror
lost = 1 - np.exp(-metal_absorption * reflections)
allowed = -np.log(0.99) / reflections

print(f"Comoving field identity, largest error: {field_error:.1e}")
print("L-shape, size x1.5, frequency ratios:", np.round(ratio_uniform, 4))
print("L-shape, one axis x1.5, ratios:", np.round(ratio_one_axis, 4))
print(f"Rays: largest wall speed / c: {growth_rate:.3f}")
print(f"Rays: error of exact invariant: {invariant_error:.1e}")
print(f"Rays: a*w range: {ray_product.min():.4f} to {ray_product.max():.4f}")
print(f"Rays: allowed upper factor: {ray_bound:.4f}")
print(f"Rays: mean reflections traced: {hits.mean():.2f}")
print(f"Rays: mean reflections from area/volume: {hits_formula:.2f}")
print(f"1D waves: initial mode spacing / T: {spacing_over_T:.2f}")
for name in ("slow", "fast"):
    print(f"1D {name}: peak mirror speed / c: {peak_speed[name]:.4f}")
    print(f"1D {name}: mode 1 stays, probability: {stay[name]:.6f}")
    print(f"1D {name}: max deviation from Planck, modes 1-30: {deviation[name]:.2e}")
print(f"1D abrupt: mirror speed / c: {abrupt_beta:.3f}, mode {high_mode}")
print(f"1D abrupt: weight left in same mode: {abrupt_stay:.4f}")
print(f"1D abrupt: relative rms frequency spread: {abrupt_spread:.4f}")
print(f"Cube side, start and end: {L0:.1e}, {L1:.1e} angstrom")
print(f"Temperature, start and end: {T0:.4f}, {T1:.4f} eV")
print(f"Temperature, start and end: {T0 / k_B:.1f}, {T1 / k_B:.1f} K")
print(f"End temperature from first law: {T_first_law:.6f} eV")
print(f"Peak of energy spectrum / T: {peak_x:.4f}")
print(f"Spectral peak, start and end: {peak_x * T0:.4f}, {peak_x * T1:.4f} eV")
print(f"Occupation at the peak, start and end: {planck(peak_x):.5f}")
print(f"Photon number, continuum, start and end: {N0:.1f}, {N1:.1f}")
print(f"Photon number, explicit mode sum: {N_sum:.1f}")
print(f"Radiation energy, start and end: {U0:.1f}, {U1:.1f} eV")
print(f"Radiation energy, explicit sum at start: {U_sum:.1f} eV")
print(f"Work done on walls: {U0 - U1:.1f} eV")
print(f"Entropy / k_B, explicit sum: {S_sum:.1f}")
print(f"Entropy / k_B, 4U/(3T) at end: {4 * U1 / (3 * T1):.1f}")
print(f"Probe photon energies: {probe[0]:.2f}, {probe[1]:.2f} eV")
print(f"One-axis stretch factor: {stretch:.1f}")
print(f"One-axis effective T at probes: {T_axis[0]:.4f}, {T_axis[1]:.4f} eV")
print(f"One-axis, mode sum vs angle integral: {max(axis_error):.1e}")
print(f"Mode count ratio for doubled side: {mode_ratio:.4f}")
print(f"Sudden effective T at probes: {T_sudden[0]:.4f}, {T_sudden[1]:.4f} eV")
print(f"Face speed / c: {beta:.1e}; duration: {duration_ps:.1f} ps")
print(f"Mean reflections per photon: {reflections:.1f}")
print(f"Rough metal absorption per reflection: {metal_absorption:.3f}")
print(f"Photon fraction absorbed by such walls: {lost:.4f}")
print(f"Absorption allowed for 1 percent loss: {allowed:.2e}")
print(f"Zero-point energy scale hbar c / L at start: {hbar_c / L0:.2e} eV")
print("finished without a failed check")
```

Printed output:

```
Comoving field identity, largest error: 5.6e-17
L-shape, size x1.5, frequency ratios: [0.6664 0.6669 0.6669 0.6672]
L-shape, one axis x1.5, ratios: [0.8043 0.871  0.8499 0.7703]
Rays: largest wall speed / c: 0.020
Rays: error of exact invariant: 7.5e-15
Rays: a*w range: 0.9669 to 1.0335
Rays: allowed upper factor: 1.0408
Rays: mean reflections traced: 39.53
Rays: mean reflections from area/volume: 39.25
1D waves: initial mode spacing / T: 0.30
1D slow: peak mirror speed / c: 0.0469
1D slow: mode 1 stays, probability: 1.000000
1D slow: max deviation from Planck, modes 1-30: 1.08e-06
1D fast: peak mirror speed / c: 0.8523
1D fast: mode 1 stays, probability: 0.576859
1D fast: max deviation from Planck, modes 1-30: 2.60e+01
1D abrupt: mirror speed / c: 0.020, mode 100
1D abrupt: weight left in same mode: 0.0179
1D abrupt: relative rms frequency spread: 0.0186
Cube side, start and end: 1.0e+06, 2.0e+06 angstrom
Temperature, start and end: 0.1000, 0.0500 eV
Temperature, start and end: 1160.5, 580.2 K
End temperature from first law: 0.050000 eV
Peak of energy spectrum / T: 2.8214
Spectral peak, start and end: 0.2821, 0.1411 eV
Occupation at the peak, start and end: 0.06329
Photon number, continuum, start and end: 31702.7, 31702.7
Photon number, explicit mode sum: 31609.7
Radiation energy, start and end: 8563.5, 4281.7 eV
Radiation energy, explicit sum at start: 8559.5 eV
Work done on walls: 4281.7 eV
Entropy / k_B, explicit sum: 114102.8
Entropy / k_B, 4U/(3T) at end: 114179.4
Probe photon energies: 0.10, 0.40 eV
One-axis stretch factor: 8.0
One-axis effective T at probes: 0.0418, 0.0621 eV
One-axis, mode sum vs angle integral: 1.3e-02
Mode count ratio for doubled side: 8.0005
Sudden effective T at probes: 0.0372, 0.0660 eV
Face speed / c: 1.0e-03; duration: 166.8 ps
Mean reflections per photon: 519.9
Rough metal absorption per reflection: 0.010
Photon fraction absorbed by such walls: 0.9945
Absorption allowed for 1 percent loss: 1.93e-05
Zero-point energy scale hbar c / L at start: 1.97e-03 eV
finished without a failed check
```
